# Inverse-Square-Root Switching Delay Just Beyond a First-Order Spinodal

## Result and assumptions

Let \(f(\eta,\lambda)\) be the Landau free energy per formula unit of a uniform, dimensionless order parameter \(\eta\), and let \(\lambda\) be the drive, such as temperature or field. The motion is overdamped:

\[
\gamma\dot\eta=-f'(\eta,\lambda),\qquad \gamma>0, \tag{1}
\]

where a prime means \(\partial/\partial\eta\). The algebra is in atomic units, with \(k_B\) kept explicit. No other constant enters, so the formulas also hold in any consistent set of units.

**Theorem.** Suppose that the occupied minimum disappears at a fold \((\eta_s,\lambda_s)\), where

\[
f'=f''=0,\qquad f'''\ne0,\qquad \partial_\lambda f'\ne0. \tag{2}
\]

Let the drive be stepped to a distance \(\delta>0\) beyond \(\lambda_s\), on the side where no stationary point remains near \(\eta_s\), and then held. Let the path start at a fixed point before \(\eta_s\) and end at a fixed threshold after it. At \(\delta=0\) the force along this path must point forward everywhere except at \(\eta_s\), where it vanishes. If \(f\) has five continuous derivatives, then as \(\delta\to0\)

\[
\boxed{t=\pi\gamma\sqrt{\frac{2}{|f'''\,\partial_\lambda f'|\,\delta}}+O(1)} \tag{3}
\]

with both derivatives taken at the fold.

The fold condition matters. A first-order transition can also have a stability limit of another kind, for which (3) is false; an example is given below.

## Proof of the theorem

Measure \(x\) from \(\eta_s\), positive in the direction of motion. Equation (1) becomes \(\gamma\dot x=G(x,\delta)\), and the delay from \(x=-A\) to \(x=B\) is

\[
t=\gamma\int_{-A}^{B}\frac{dx}{G(x,\delta)}. \tag{4}
\]

At the fold \(G\) and \(\partial_xG\) vanish. The first surviving terms are

\[
Q=q+kx^2,\qquad q=|\partial_\lambda f'|\,\delta,\qquad k=\tfrac12|f'''|. \tag{5}
\]

Both are positive: \(k\) because the force points forward on both sides of the fold at \(\delta=0\), and \(q\) because the step removes the stationary points.

**Lemma 1.** For a small fixed \(\ell\), \(\int_{-\ell}^{\ell}dx/G=\int_{-\ell}^{\ell}dx/Q+O(1)\).

*Proof.* Write \(G=Q+D\). Taylor's theorem gives

\[
D=r\delta x+mx^3+E,\qquad |E|\le K(\delta^2+\delta x^2+x^4),
\]

with constants \(r,m,K\). Since \(\delta\) and \(x^2\) are each at most a constant times \(Q\), there is a constant \(K_1\) such that

\[
|E|\le K_1Q^2,\qquad |D|\le K_1(|x|Q+Q^2).
\]

For small \(\ell\) and \(\delta\) this makes \(|D|\le Q/2\), hence \(G\ge Q/2\). Now use the identity

\[
\frac1G=\frac1Q-\frac{D}{Q^2}+\frac{D^2}{Q^2G}.
\]

In the second term, \(r\delta x+mx^3\) is odd while \(Q\) is even, so its integral over \([-\ell,\ell]\) is zero. The remaining piece \(E/Q^2\) is bounded. In the third term, \(D^2\) is at most a constant times \(x^2Q^2+Q^4\), hence at most a constant times \(Q^3\). Division by \(Q^2G\ge Q^3/2\) leaves a bounded function. \(\square\)

The leading integral is elementary:

\[
\int_{-\ell}^{\ell}\frac{dx}{q+kx^2}
=\frac{2}{\sqrt{kq}}\arctan\!\left(\ell\sqrt{\frac kq}\right)
=\frac{\pi}{\sqrt{kq}}+O(1), \tag{6}
\]

because \(\arctan y=\pi/2-1/y+O(y^{-3})\) at large \(y\). Outside \([-\ell,\ell]\), \(G(x,0)\) has a positive minimum, so that part of (4) stays bounded. Therefore \(t=\pi\gamma/\sqrt{kq}+O(1)\), and inserting (5) gives (3). \(\square\)

The divergence comes from a bottleneck of width \(\sqrt{q/k}\), crossed at a speed of order \(q/\gamma\). The width shrinks as \(\sqrt\delta\), but the speed falls as \(\delta\).

**Remark: starting at the spinodal.** If the path starts at \(x=0\), the leading integral covers half the bottleneck and gives \(\pi\gamma/(2\sqrt{kq})\). The cubic term no longer cancels:

\[
-\gamma m\int_0^\ell\frac{x^3dx}{Q^2}
=-\frac{\gamma m}{2k^2}\left[\ln Q+\frac qQ\right]_0^\ell
=\frac{\gamma m}{2k^2}\ln\delta+O(1).
\]

For \(m\ne0\) the correction is then logarithmic, though still weaker than the leading term. For a fold with \(m=0\), such as a tilted cosine potential, it stays \(O(1)\).

**Remark: field drive.** Take \(f=-\eta^2/2+\eta^4/4-h\eta\) in scaled units. The conditions \(f'=f''=0\) give \(\eta_s=-1/\sqrt3\) and \(h_s=2/(3\sqrt3)\) for switching to positive \(\eta\). There \(f'''=6\eta_s=-2\sqrt3\) and \(\partial_hf'=-1\), so (3) gives \(t\simeq\pi\gamma/(3^{1/4}\sqrt\delta)\). Direct integration from \(\eta=-1\) to \(0.5\) at \(\delta=10^{-6}\) gives 0.9995 times this value.

## Heating an ordered phase

A first-order transition between an ordered and a symmetric phase is described by

\[
f=\frac a2\eta^2-\frac b4\eta^4+\frac c6\eta^6,\qquad a=\alpha(T-T_0), \tag{7}
\]

with \(\alpha,b,c>0\). Put \(u=\eta^2\). For \(\eta\ne0\), the fold conditions are

\[
a-bu+cu^2=0,\qquad a-3bu+5cu^2=0.
\]

Subtracting the first from the second gives \(-2bu+4cu^2=0\), so

\[
u_s=\frac{b}{2c},\qquad a_s=bu_s-cu_s^2=\frac{b^2}{4c}. \tag{8}
\]

Also \(f'''=-6b\eta_s+20c\eta_s^3=4b\eta_s\), since \(cu_s=b/2\), and \(\partial_af'=\eta_s\). Their product is \(4bu_s=2b^2/c\). With \(\delta=a-a_s=\alpha(T-T_s)\), the theorem gives

\[
t_{\rm lead}=\frac{\pi\gamma\sqrt c}{b\sqrt\delta}. \tag{9}
\]

**Proposition 1.** For a path from \(u_0>u_s\) to \(u_f<u_s\), with \(u_f>0\), the delay in this model is

\[
t=\frac{\gamma}{2a}\left[\ln u-\frac12\ln P+\frac{b}{2\sqrt{c\delta}}
\arctan\!\left((u-u_s)\sqrt{\frac c\delta}\right)\right]_{u_f}^{u_0}, \tag{10}
\]

where \(P(u)=a-bu+cu^2=c(u-u_s)^2+\delta\).

*Proof.* From \(\dot u=2\eta\dot\eta\) follows \(\gamma\dot u=-2uP\), hence \(t=(\gamma/2)\int_{u_f}^{u_0}du/(uP)\). Partial fractions give

\[
\frac1{uP}=\frac1a\left[\frac1u+\frac{b-cu}{P}\right],
\]

since \(P+u(b-cu)=a\). Next, \(b-cu=-\tfrac12(2cu-b)+\tfrac b2\). The first part integrates to \(-\tfrac12\ln P\), because \(P'(u)=2cu-b\), and the second gives the arctangent. \(\square\)

As \(\delta\to0\), the difference of arctangents is \(\pi-\sqrt{\delta/c}\,[1/(u_0-u_s)+1/(u_s-u_f)]\), up to order \(\delta^{3/2}\). The \(\pi\) reproduces (9), because \(\gamma b\pi/(4a_s\sqrt{c\delta})=\pi\gamma\sqrt c/(b\sqrt\delta)\). The constant term is

\[
t_0=\frac{\gamma}{2a_s}\left[\ln\frac{u_0}{u_f}-\ln\frac{u_0-u_s}{u_s-u_f}
-u_s\left(\frac1{u_0-u_s}+\frac1{u_s-u_f}\right)\right]. \tag{11}
\]

The threshold must be nonzero, because the final approach to \(\eta=0\) is exponential and never finishes in this noiseless model.

**Remark: cooling is different.** The symmetric state \(\eta=0\) loses stability at \(a=0\). There \(\partial_af'=\eta=0\), so (2) fails. For \(a=-|a|\) and small \(\eta\), the motion is \(\gamma\dot\eta=|a|\eta+b\eta^3\), or \(\gamma\dot u=2u(|a|+bu)\). Integration from a seed \(u_i=\eta_i^2\) gives

\[
t=\frac{\gamma}{2|a|}\ln\frac{u(|a|+bu_i)}{u_i(|a|+bu)}
\simeq\frac{\gamma}{2|a|}\ln\frac{|a|}{b\eta_i^2},
\]

for \(bu_i\ll|a|\ll bu\). The delay varies as \(1/|a|\) times a logarithm, and dividing the seed amplitude \(\eta_i\) by ten adds \(\gamma\ln10/|a|\).

## Latent heat adds drag

So far the grain temperature was held fixed. Ordered material that disorders on heating absorbs latent heat and cools itself. Let \(C\) be the heat capacity per formula unit at fixed \(\eta\), \(T_b\) the bath temperature and \(\tau\) the heat exchange time.

**Proposition 2.** To leading order near the fold, finite heat exchange keeps the exponent and replaces \(\gamma\) in (9) by

\[
\gamma_{\rm tot}=\gamma+\frac{\alpha^2T_su_s\tau}{C}. \tag{12}
\]

*Derivation.* The \(\eta\)-dependent entropy from (7) is \(-\partial f/\partial T=-\alpha\eta^2/2\). Equating \(T\dot s\) to the heat received plus the frictional heat gives

\[
C\dot T=\alpha T\eta\dot\eta+\gamma\dot\eta^2+\frac{C(T_b-T)}{\tau}. \tag{13}
\]

During disordering \(\eta\dot\eta<0\), so the first term cools the grain. Let \(\vartheta=T-T_b\). At the fold, the linearized equations are \(\gamma\dot\eta=-\alpha\eta_s\vartheta\) and

\[
\dot\vartheta=-\left(\frac1\tau+\frac{\alpha^2T_su_s}{C\gamma}\right)\vartheta.
\]

One direction decays quickly while the other is neutral, so the passage follows a slow curve. On it \(\dot T\) is negligible compared with \(\vartheta/\tau\), and frictional heat is quadratic in the small speed. Equation (13) then gives \(\vartheta\simeq\alpha T_s\eta_s\tau\dot\eta/C\). Substitution into the order equation yields

\[
\gamma\dot\eta=-f'(\eta,T_b)-\alpha\eta_s\vartheta
=-f'(\eta,T_b)-\frac{\alpha^2T_su_s\tau}{C}\dot\eta .
\]

Moving the last term to the left gives (12). The approximation requires \(\tau\) to be short compared with the bottleneck time \(\gamma_{\rm tot}/\sqrt{kq}\), a condition that improves as \(\delta\to0\). \(\square\)

## Noise removes the divergence

A grain of \(N\) formula units moving as one has energy \(Nf\) and drag \(N\gamma\). Its diffusion constant in \(x\) is therefore \(\theta/\gamma\), with \(\theta=k_BT/N\).

**Proposition 3.** In the fold approximation, at held temperature, the mean delay is

\[
\langle t\rangle=2\gamma\sqrt{\frac{\pi}{\theta k}}\int_0^\infty
\exp\!\left[-\frac{qw^2+kw^6/12}{\theta}\right]dw. \tag{14}
\]

*Proof.* Let \(M(x)\) be the mean remaining time and \(U=-(qx+kx^3/3)\). Averaging over one short time step gives \((\theta/\gamma)M''-(U'/\gamma)M'=-1\). Multiplying by \((\gamma/\theta)e^{-U/\theta}\) turns the left side into \((M'e^{-U/\theta})'\). Integrating from \(-\infty\), and then over the whole path,

\[
\langle t\rangle=\frac\gamma\theta\int_{-\infty}^{\infty}dy\int_{-\infty}^{y}dz\,e^{[U(y)-U(z)]/\theta}.
\]

Set \(s=y-z\) and \(\rho=(y+z)/2\). Since \(y^3-z^3=3\rho^2s+s^3/4\), the exponent is \(-(qs+k\rho^2s+ks^3/12)/\theta\). The Gaussian integral over \(\rho\) is \(\sqrt{\pi\theta/(ks)}\), and \(s=w^2\) gives (14). \(\square\)

For \(q>0\) and \(\theta\to0\), the integral tends to \(\tfrac12\sqrt{\pi\theta/q}\), which restores \(\pi\gamma/\sqrt{kq}\). At \(q=0\) the sixth-power term keeps the mean finite. The two terms in the exponent compete when \(q\) is of order \(k^{1/3}\theta^{2/3}\); below this overdrive the inverse-square-root law is rounded off.

## When the grain stays uniform

Let \(d\) be the small amplitude of a non-uniform mode whose gradient energy adds a stiffness \(S\). Linearizing about the uniform motion gives \(\gamma\dot d=-(f''+S)d\), while differentiating (1) in time gives \(\gamma\ddot\eta=-f''\dot\eta\). Hence

\[
\frac{d}{dt}\left(\frac{d}{\dot\eta}\right)=-\frac S\gamma\,\frac{d}{\dot\eta},
\qquad
\frac{d(t)}{\dot\eta(t)}=\frac{d(0)}{\dot\eta(0)}e^{-St/\gamma}. \tag{15}
\]

The ratio \(d/\dot\eta\), times the local value of the mode profile, is the time by which a region leads the mean motion. At held temperature, a long delay therefore helps an initially uneven grain to switch together. This result omits non-uniform noise created during the passage. It also fails for a delay lengthened by latent heat. The uniform motion is then slowed by \(\gamma_{\rm tot}\), while a non-uniform mode exchanges its heat inside the grain and is slowed far less, so past the fold the mode grows wherever \(f''+S<0\).

## A grain in the regime of vanadium dioxide

Vanadium dioxide changes from an insulator to a metal on heating near 340 K. Here \(\eta\) represents the low-temperature lattice distortion. The latent heat, 0.044 eV per formula unit, is a rough typical value. The 10 K superheating range and the 1 ps relaxation time at the transition are model choices.

With \(\eta=1\) in the ordered phase at \(T_c\), the latent heat is \(\alpha T_c/2\). Thus \(\alpha=2(0.044)/340=2.588\times10^{-4}\) eV/K. The other parameters are \(b=0.03106\) eV, \(c=0.02329\) eV and \(\gamma=0.03106\) eV ps, which place \(T_0\) at 310 K and \(T_s\) at 350 K. The grain starts in equilibrium at 330 K, with \(\eta=1.067\), passes \(\eta_s=0.816\) and is counted as switched at \(\eta=0.408\). So narrow a superheating range makes the ordered phase soft. The equilibrium \(\eta\) falls from 1.067 at 330 K to 0.95 at 345 K, and its entropy adds \(5.8k_B\) at 330 K and \(8.5k_B\) at 340 K to the heat capacity, on top of the \(9k_B\) used below, which is already the classical lattice limit. These pre-transition effects follow from the model choice and are not fitted to the real crystal.

For an overheat of 1 K at held grain temperature, (9) gives

\[
t_{\rm lead}=\frac{\pi(0.03106)\sqrt{0.02329}}{0.03106\sqrt{2.588\times10^{-4}}}\ \text{ps}=29.8\ \text{ps}.
\]

The full delay is 28.0 ps. Equation (11) supplies \(-1.15\) ps of the difference. Expanding the prefactor \(1/a\) in (10) supplies the next correction, \(-t_{\rm lead}\delta/a_s=-29.8/40=-0.75\) ps, and higher orders the small remainder.

Latent heat changes this time greatly. For a 10 nm grain exchanging heat through one face, a rough interface conductance of 200 MW/(m² K) and a rough heat capacity of \(9k_B=7.756\times10^{-4}\) eV/K per formula unit give \(\tau=207\) ps. The added drag is

\[
\frac{(2.588\times10^{-4})^2(350)(0.8165)^2(207.1)}{7.756\times10^{-4}}
=4.17\ \text{eV ps},
\]

so the total drag is 135 times the bare value. For edge \(L\), volume \(v\) per formula unit and interface conductance \(g\), \(\tau=CL/(vg)\), so \(C\) cancels in the added drag and the rough conductance matters far more than the heat capacity: lowering \(C\) by 20% moves the 1 K delay below from 3.52 to 3.49 ns, while halving or doubling \(g\) gives 7.0 or 1.8 ns. The chosen superheating range also sets the scale through \(\sqrt c/b\): ranges of 3 and 30 K give 5.8 and 2.5 ns for the same 1 K overheat and the same start at 330 K. The delays, now with the bath temperature stepped and held, are:

| Overheat (K) | Held grain, full (ps) | With heat, leading (ns) | With heat, full (ns) |
|---|---:|---:|---:|
| 0.5 | 40.5 | 5.71 | 5.19 |
| 1 | 28.0 | 4.04 | 3.52 |
| 2 | 19.1 | 2.85 | 2.35 |
| 4 | 12.7 | 2.02 | 1.52 |

With heat exchange, the full delay lies about 0.5 ns below the leading term throughout the table. This offset depends on the starting temperature: at 1 K it is 0.24 ns for a start at 300 K and 1.0 ns for a start at 345 K. Quadrupling the overheat from 1 to 4 K halves the leading term but divides the full delay by 2.3, because this nearly constant offset matters more when the delay is short.

The grain contains 33,333 formula units at a rough 0.030 nm³ each. The noise values that follow treat the grain as moving as one. Noise in the uniform coordinate rounds the law below an overheat of about 0.164 K, where it shortens the leading delay by 6.5%; at 0.07 K the shortening is 21%. At held temperature, the fold approximation (14) gives a mean delay of 117 ps at the spinodal itself and about 54 ns at 0.5 K below it, so a grain can switch before the deterministic limit. At 1 K above, this noise changes the mean of the leading delay by less than 0.1%. Noise in the non-uniform modes matters more. At the fold each mode has variance \(\theta/S\) and adds a forward force \(k\theta/S\); with the stiffness given below, the three lowest modes alone act like an extra overheat of 0.21 K. With thermal noise on cells of 2 to 3 nm, the 1 K delay falls to between 21 and 24 ps and the delay 0.5 K below the spinodal to less than 0.1 ns. The shift depends on the cell size and lowers the effective spinodal, so 117 ps and 54 ns describe the single-coordinate model only.

For a chosen correlation length of 1 nm, written \(\xi\) and defined with the curvature \(f''=b\) of the ordered minimum at \(T_c\), the lowest non-uniform mode has the profile \(\sqrt2\cos(\pi z/L)\) across the edge \(L=10\) nm and \(S=b\xi^2(\pi/L)^2=0.00307\) eV. At 1 K and held temperature, (15) with the leading delay reduces an initial timing difference to \(\exp[-0.00307(29.8)/0.03106]\simeq0.05\) of its value. At 4 K the same estimate gives 0.23. The shorter full delays, 28.0 and 12.7 ps, give 0.06 and 0.29. At held temperature, an initial unevenness is therefore damped less at high overdrive. Thermal noise created during the passage behaves differently and is much larger than what survives of the initial thermal unevenness. The variance \(V\) of the lowest mode obeys \(\gamma\dot V=-2(f''+S)V+2\theta\), which gives an rms amplitude at the threshold of 0.077 at 1 K and 0.034 at 4 K. These correspond to rms leads over the mean motion of about 1.0 and 0.4 ps, near 3% of the delay in both cases. With the nonlinear force, the two halves of the grain reach the threshold about 1.5 and 0.7 ps apart, and opposite faces about 2.3 and 1.0 ps apart, near 8% of the delay. The estimate is linear; with the nonlinear force the amplitudes are 0.067 and 0.033. The switching time itself scatters more from run to run: with noise in the uniform coordinate and this mode, its standard deviation is about 3.6 ps at 1 K and 0.7 ps at 4 K. With heat exchange uniform switching is not protected: at 1 K the lowest mode is unstable for about 0.6 ns of the 3.5 ns, and past the fold the grain splits into ordered and disordered parts. Resolving \(\eta\) and \(T\) along the depth, without noise, lengthens the delays at 0.5, 1 and 4 K by 3 to 7% if the threshold is applied to the mean of \(\eta\), and by 5 to 11% if it is applied to the mean of \(\eta^2\). Closer to the fold, at 0.02 K, the lengthening is 10% for either threshold.

Inertia is small for these choices: a rough vanadium displacement of 0.02 nm gives an inertial time of 0.007 ps. This follows from the chosen drag, which corresponds to a damping rate near 150 per ps against an angular mode frequency near 12 per ps (1.9 THz). The vanadium modes of the real crystal oscillate, so overdamped motion and the picosecond values are model choices. With a damping rate of 2 per ps, a grain stepped at held temperature crosses ballistically in 0.3 to 0.6 ps, even 2 K below \(T_s\), and (9) does not describe it. The delays with heat exchange change little, to 3.45 ns at 1 K and 1.48 ns at 4 K. The temperature inside the grain is less secure. With a rough conductivity of 5 W/(m K), the thermal resistance across the full thickness is 0.40 of the interface resistance (0.13 for heat absorbed evenly through the grain), so a single grain temperature is a rough approximation.

In this estimate, replacing held temperature by finite heat exchange moves the 1 K delay from 28 ps to 3.5 ns. A real device may also be heated by a pulse that rises slowly compared with the delay or ends before the grain has switched, in which case the assumption of a drive stepped and then held fails. Defects can nucleate the metal below \(T_s\), and strain and electronic dynamics are absent here; their effects on the delay have not been calculated. The nanosecond values are therefore estimates for a grain assumed to stay uniform and free of non-uniform noise. Noise in the uniform \(\eta\) and in the grain temperature (0.64 K rms at fixed \(\eta\)) shortens the mean delays at 0.5 and 1 K by about 2.5% and 1.5% and scatters single delays by about 1.1 and 0.5 ns.

## Calculated quantities

```
Rough T_c, latent heat: 340 K, 0.044 eV
Chosen superheating range: 10 K
Chosen relaxation time at T_c: 1.0 ps
Starting temperature: 330 K
alpha: 2.5882e-04 eV/K
b, c: 0.03106, 0.02329 eV
Drag: 0.03106 eV ps
T_0, superheating limit T_s: 310.0, 350.0 K
Spinodal a_s: 0.010353 eV
eta start, spinodal, stop: 1.0668, 0.8165, 0.4082 (no unit)
Fitted exponent near spinodal: -0.50037 (no unit)
Constant delay offset: -1.151 ps
Delay/leading, start at spinodal: 0.5031 (no unit)
Time share within 3 widths at 0.1 K: 0.810 (no unit)
Tilted-well delay/formula: 0.99950 (no unit)
Cooling delay, seed 1e-04, 1 K below T_0: 815.9 ps
Cooling delay added by seed/10: 276.3 ps
Held T, overheat 0.5 K: leading 42.15 ps, full 40.52 ps
Held T, overheat 1.0 K: leading 29.80 ps, full 28.01 ps
Held T, overheat 2.0 K: leading 21.07 ps, full 19.08 ps
Held T, overheat 4.0 K: leading 14.90 ps, full 12.70 ps
Grain edge: 10 nm; formula units: 33333
Rough cell volume: 0.030 nm^3
Rough heat capacity: 7.756e-04 eV/K per unit
Rough interface conductance: 200 MW/(m^2 K)
Heat exchange time: 207.1 ps
Latent heat/heat capacity: 56.7 K
Latent-heat drag: 4.174 eV ps
Total/bare drag: 135.4 (no unit)
Heat test, delay change/formula: 1.0000 (no unit)
With heat, overheat 0.5 K: leading 5.706 ns, full 5.189 ns
With heat, overheat 1.0 K: leading 4.035 ns, full 3.522 ns
With heat, overheat 2.0 K: leading 2.853 ns, full 2.347 ns
With heat, overheat 4.0 K: leading 2.018 ns, full 1.524 ns
Rough thermal conductivity: 5 W/(m K)
Internal/interface thermal resistance: 0.40 (no unit)
Rough vanadium displacement: 0.020 nm
Inertial time: 0.00680 ps
Noise-rounding overheat: 0.164 K
Random-path/formula at force 0, 1: 0.9983, 1.0054 (no unit)
Held T, noisy mean delay at spinodal: 116.6 ps
Held T, noisy mean delay 0.5 K below: 53953.0 ps
Chosen correlation length: 1.0 nm
Lowest non-uniform mode stiffness: 0.003065 eV
Two-cell growth/formula: 1.00000 (no unit)
Overheat 0.5 K: noisy/leading 0.9950, non-uniform damping factor 0.0156 (no unit)
Overheat 1.0 K: noisy/leading 0.9993, non-uniform damping factor 0.0528 (no unit)
Overheat 2.0 K: noisy/leading 0.9999, non-uniform damping factor 0.1249 (no unit)
Overheat 4.0 K: noisy/leading 1.0000, non-uniform damping factor 0.2298 (no unit)
```
